Precursor exposure for a prescribed bottom coverage by one upward integration

**Result**

A gaseous precursor enters a cylindrical hole of diameter d and depth L, closed at the bottom, and adsorbs irreversibly on its walls. The exposure ∫P dt at the mouth that leaves a coverage θ_b at the closed end is found as follows. With a = L/d, β the sticking probability on a bare surface and x the height above the floor divided by L, integrate

u″ = φ²(1 − e^(−u)),  φ² = 3βa²  (1)

from x = 0 to x = 1 with the starting values

u(0) = u_b = −ln(1 − θ_b),  u′(0) = (3βa/4) θ_b.  (2)

Then evaluate once

U = u(1) + [2/(3a)] u′(1),  (3)

∫P dt = U N_s √(2πmkT)/β.  (4)

Here N_s is the number of adsorption sites per area, m the molecular mass and T the temperature. Both starting values follow from the prescribed θ_b, so nothing is guessed or iterated, and time has been integrated out. The coverage at every height comes with the answer as θ = 1 − e^(−u).

**Assumptions**

The hole starts bare and free of precursor. Molecules collide with the walls rather than with each other, and leave the walls with a cosine distribution. They stick with probability β(1 − θ), β ≪ 1, and do not desorb. Geometry and temperature are fixed during the pulse, and the hole is long enough for diffusion to describe transport. The purge lasts until the precursor gas has left the hole.

**Derivation**

*Diffusivity.* A molecule leaves the wall in a direction at angle γ to the axis, whose projection on the cross-section makes an angle α with the wall normal. The projected chord is d cos α, so the axial flight is z = d cos α cot γ. The cosine law gives the weight sin γ cos α/π per solid angle sin γ dγ dα. Hence

⟨z²⟩ = (d²/π) ∫cos³α dα ∫cos²γ dγ = (d²/π)(4/3)(π/2) = 2d²/3,

with α from −π/2 to π/2 and γ from 0 to π. For gas density n and mean speed v, the wall receives nv/4 molecules per area and time. The wall area per volume is πd/(πd²/4) = 4/d, so each molecule hits the wall v/d times per unit time. The random walk therefore has

D = ½ (v/d)(2d²/3) = dv/3.

*Sites.* The adsorption balance on the wall is

N_s ∂θ/∂t = β(1 − θ) nv/4.

Dividing by N_s(1 − θ) and integrating from the bare state gives

−ln(1 − θ) = u,  u = (βv/4N_s) ∫n dt.

The final coverage depends on the local exposure and not on how n was distributed in time.

*Gas.* With y = xL the height above the floor, diffusion and wall uptake give

∂n/∂t = D ∂²n/∂y² − (4/d) N_s ∂θ/∂t.

Integrate from before the pulse to after the purge. The left side gives final minus initial gas density, which is zero. No quasi-steady assumption is needed for this. Writing M = ∫n dt = 4N_s u/(βv),

D d²M/dy² = (4/d) N_s θ.

Inserting M and dividing by 4N_sD/(βv),

d²u/dy² = βvθ/(dD) = 3βθ/d².

Multiplication by L² gives equation (1).

*Floor.* The downward flux is D ∂n/∂y, because n increases with height. At the floor it supplies the sites there, and its time integral is D dM/dy = N_sθ_b. Thus du/dy = βvθ_b/(4D) = 3βθ_b/(4d), and multiplication by L gives the slope in (2). This step takes the flux striking the floor as nv/4. The net flux J adds J/2 to that, at most a fraction β/2 of the incident flux, which is neglected.

*Mouth.* Let J₋ and J₊ be the downward and upward crossing rates per area. For half-isotropic streams each contributes a density 2J±/v, so nv/4 = (J₋ + J₊)/2. With J = J₋ − J₊ this gives J₋ = nv/4 + J/2. The reservoir supplies J₋ = n_res v/4, hence

n_res = n(L) + 2J/v = n(L) + (2D/v) ∂n/∂y.

This relation is linear, so it can be integrated in time. In scaled variables the coefficient is 2D/(vL) = 2d/(3L) = 2/(3a), which is equation (3).

*Units of exposure.* In the reservoir n_res = P/(kT), and v = √(8kT/(πm)). Therefore v/(4kT) = 1/√(2πmkT), so U = β∫P dt/[N_s√(2πmkT)], which is equation (4).

**Pseudocode**

The factor s = D_K/D, with D_K = dv/3, admits a constant diffusivity D other than the molecular-flow value. Since φ² and the floor slope vary as 1/D and the mouth coefficient as D, they are multiplied and divided by s. Molecular flow has s = 1.

```
function EXPOSURE(theta_b, a, beta, s, N):
    phi2 = 3*beta*a*a*s
    h = 1/N
    u = -log1p(-theta_b)
    p = 0.75*beta*a*s*theta_b
    define f(q) = -phi2*expm1(-q)
    repeat N times:
        a1 = f(u)
        p2 = p + h*a1/2;   a2 = f(u + h*p/2)
        p3 = p + h*a2/2;   a3 = f(u + h*p2/2)
        p4 = p + h*a3;     a4 = f(u + h*p3)
        u  = u + h*(p + 2*p2 + 2*p3 + p4)/6
        p  = p + h*(a1 + 2*a2 + 2*a3 + a4)/6
    U = u + 2*p/(3*a*s)
    return U*N_s*sqrt(2*pi*m*k*T)/beta
```

This is the classical fourth-order Runge–Kutta method for the pair (u, p = u′). The functions log1p and expm1 avoid the cancellation in ln(1 − θ_b) and 1 − e^(−u) when the coverage is small.

**Cost and error control**

Each step needs four exponentials. Work grows as N, and storage is a few numbers unless the profile is kept. A time-stepping calculation on N cells needs work on all cells at every time step. If the gas left in the hole at the end of the pulse matters, it must also be repeated until its dose gives the desired θ_b; one run stopped when the floor reaches θ_b is enough only if the gas then left in the hole adds little to u_b, which for constant pressure needs a pulse long compared with U·L²/D. In the example hole such a run lasting about 20 L²/D overshoots the dose by 1.8 % and ends at 0.971 after the purge instead of 0.95; at 1000 L²/D it ends at 0.9505.

For a fourth-order result U_N = U + Ch⁴, halving the step gives U_2N = U + Ch⁴/16. Subtraction gives U_2N − U_N = −15Ch⁴/16. The leading error of U_2N is therefore −(U_2N − U_N)/15, a usable stopping criterion once φh is well below 1. For θ_b = 0.001 in the example hole it gives two thirds of the true error at φh ≈ 1 and nine tenths with four times as many steps.

A second control follows from multiplying (1) by u′ and integrating from the floor:

u′² = u′(0)² + 2φ²[u − u_b + e^(−u) − e^(−u_b)].  (5)

The depth recovered from ∫du/u′, taken from u_b to u(1), must equal 1. In the example below, with 200 steps, it differs from 1 by 1.2 × 10⁻¹⁰.

**Uniqueness and stability**

*One exposure for each target.* Take two solutions with different θ_b and let w be the larger-target solution minus the other. By (2), w(0) > 0 and w′(0) > 0. While w > 0, equation (1) gives w″ > 0 because f(u) = 1 − e^(−u) increases with u. So w and w′ stay positive up to the mouth, and (3) gives a larger U for the larger target. A table of U against θ_b can therefore be inverted if the bottom coverage is wanted for a given dose.

*Conditioning.* Let λ > 1 and compare V = λu with the solution u_λ that starts from λu_b. Since f is concave and f(0) = 0, f(λu) ≤ λf(u). Hence V″ = λφ²f(u) ≥ φ²f(V). Both start from the same value, and V starts with the larger slope because λf(u_b) > f(λu_b). Their difference and its slope then remain non-negative up to the mouth, so U(λu_b) ≤ λU(u_b). With monotonicity,

0 < d ln U/d ln u_b ≤ 1.

A relative error in u_b is not amplified in U. For φ² = 75 and a = 50 the derivative is 0.73 at θ_b = 0.001, 0.20 at 0.5, 0.110 at 0.95 and 0.117 at 0.99. The slight rise at the end is real: near saturation the wall uptake hardly changes, dU/du_b tends to 1, and the derivative tends to u_b/U, which grows with u_b.

*Why not downward.* A small disturbance of (1) obeys w″ = φ²e^(−u)w. Where the wall is nearly bare, e^(−u) ≈ 1 and w contains a part that grows as e^(φ|Δx|) in the direction of integration. Going upward, u grows too, and the relative error stays bounded. Going downward, u shrinks while the disturbance grows. For θ_b = 0.001 in the same hole, a relative error in the mouth slope appears in u_b multiplied by 2.4 × 10⁶. For a given θ_b, equation (5) ties u′(1) to u(1), but shooting from the mouth must still find one of the two by trial.

*Step size.* Equation (1) also has a locally decaying mode with rate at most φ. The method multiplies it per step by 1 − z + z²/2 − z³/6 + z⁴/24, where z ≤ φh. This factor lies between 0 and 1 for 0 < z ≤ 1, so φh ≤ 1 keeps that mode decaying. Accuracy sets the final choice.

**Limits**

*Shallow hole.* If φ², the floor slope and its mouth contribution are all small compared with u_b, then U → u_b, the result for a flat surface.

*Nearly saturated hole.* Coverage rises with height, so θ_b ≤ θ ≤ 1. Replace θ in (1) by a constant c. Two integrations give u′(1) = u′(0) + cφ² and u(1) = u_b + u′(0) + cφ²/2, so that

U_c = u_b + u′(0)[1 + 2/(3a)] + cφ²[1/2 + 2/(3a)].  (6)

The true U lies between the values for c = θ_b and c = 1. For c = 1 the last term contributes to the exposure

N_s√(2πmkT) (3a²/2 + 2a).

The sticking probability has cancelled. In a deep, nearly saturated hole the exposure is set mainly by how many molecules the walls take up and how slowly they diffuse in.

*Nearly bare hole.* If U ≪ 1, then 1 − e^(−u) ≈ u throughout. With b = 3βa/4,

u = u_b[cosh φx + (b/φ) sinh φx].

The exposure is then proportional to θ_b and, for φ ≫ 1, grows as e^φ when a is increased at fixed θ_b and β. The condition U ≪ 1 restricts this form to bottom coverages much smaller than e^(−φ). This exponential growth is a property of the diffusion model, not of molecular flow. Molecules that fly straight from the mouth to the floor already give u_b ≥ U(√(1 + a²) − a)², so U/u_b cannot exceed about 4a². For β = 0.01 diffusion gives U/u_b = 3.4 × 10³ at a = 50 and 1.9 × 10⁷ at a = 100, whereas the collisionless balance below gives about 8 × 10² and 6.5 × 10³. For large φ and a nearly bare floor, long flights carry the supply and diffusion overestimates the exposure greatly.

**Worked example**

The model case is trimethylaluminium on alumina at 473 K, in a hole with d = 100 nm and L = 5000 nm, so a = 50. Take β = 0.01, N_s = 4 nm⁻², the monomer mass 72.09 u, and θ_b = 0.95. Then

φ² = 3 × 0.01 × 50² = 75,
u_b = −ln 0.05 = 2.996,
u′(0) = 0.75 × 0.01 × 50 × 0.95 = 0.356.

The climb ends at u(1) = 40.365 and u′(1) = 74.820. The mouth adds 74.820 × 2/150 = 0.998, so U = 41.363. Equation (6) brackets this between 39.93 and 41.86. With N_s√(2πmkT) = 2.103 × 10⁻⁶ Torr s,

∫P dt = 41.363 × 2.103 × 10⁻⁶/0.01 = 0.00870 Torr s = 1.16 Pa s.

At a precursor pressure of 0.1 Torr this is a pulse of 87 ms. A flat surface would need 0.00063 Torr s for the same coverage, 13.8 times less.

The coverage is 0.950 at the floor and 0.995 a quarter of the way up; from half height upward it is complete to within 10⁻⁵. Other targets in the same hole need 0.00434 Torr s for θ_b = 0.10, 0.00697 for 0.50, 0.00844 for 0.90, 0.00912 for 0.99 and 0.00963 for 0.999. The last few per cent of exposure therefore matter: 3 % less than the dose for 0.95 leaves only 0.90.

With 20 steps the error in U is 8.9 × 10⁻⁵, about 2 parts in 10⁶ of U. Going from 80 to 160 steps reduces it from 3.5 × 10⁻⁷ to 2.2 × 10⁻⁸, the factor of 16 expected at fourth order.

**Tests of the time integration and of diffusion**

The time-dependent gas and site equations were solved for this hole with two sine-squared pulses of the same U, lasting 0.2 L²/D and 20 L²/D, each followed by a purge of 12 L²/D. At the end of the short pulse the bottom coverage was 0.125; after the purge it was 0.950. For the long pulse the values were 0.9498 and 0.950. Both final profiles agreed with the upward integration within 3.7 × 10⁻⁷ in coverage. The short pulse shows that within the equations gas still in the hole can do most of the work at the bottom, so the derivation needs the condition on the purge. These pulses test the time integration only: in this hole they would need peak pressures of about 4 × 10⁴ and 430 Torr, outside molecular flow. The long pulse also tapers to zero, which leaves little gas at its end.

Diffusion itself was tested against collisionless flight between wall rings, the floor and the mouth. If K_ij is the fraction of molecules leaving element i that would land on j, reciprocity of the view factors gives the exposure balance

u_i = Σ_j K_ij(u_j − βθ_j) + K_i,mouth U.

The bracket is what element j re-emits after adsorption. Extrapolated to zero ring width, this gives U = 42.38, or 2.5 % more than diffusion. The excess U − u_b is 7.3 % above the diffusion value for a = 10 and 1.6 % above it for a = 100, with β and θ_b fixed. The diffusion dose is thus slightly too small in these cases; at a = 50 it leaves a collisionless bottom coverage of 0.91 rather than 0.95, so for a tight specification near saturation the correction should be added. The shift depends on the target and changes sign. In the same hole it is +1.3 % for θ_b = 0.50, −6 % for 0.10, −34 % for 0.01 and −65 % for 0.001.

**Setting the numbers beside a real process**

The values of β and N_s are rough typical ones for this chemistry, not measurements on a particular film. At fixed β the exposure is proportional to N_s. With everything else fixed, β = 0.005 raises it to 0.00929 Torr s and β = 0.02 lowers it to 0.00841 Torr s, changes of +7 % and −3 %. This weak dependence is the cancellation found in (6), and it holds only while u_b is small compared with 3βa²/2. For smaller β the term u_b/β takes over: β = 0.002 raises the exposure by 28 %, β = 0.001 by 63 % and β = 0.0005 by 135 %.

For β near 0.01, the largest effect sized here is the film's own growth. At a rough 0.1 nm per cycle, 100 cycles narrow the hole to 80 nm. The depth is unchanged if floor and top surface grow equally, so a = 62.5. The exposure then becomes 0.01318 Torr s, about half as much again, with β, N_s, T and the target fixed. A recipe with a constant pulse should be sized for the last cycle.

Molecular flow is a good approximation in this case. For a rough collision diameter σ = 0.6 nm and a total pressure p = 1 Torr, the mean free path λ = kT/(√2 πσ²p) is about 31 µm. Adding gas and wall resistances, 1/D = 1/D_K + 3/(λv), gives s = 1 + d/λ and raises the exposure by 0.3 %. This sum is only an interpolation. For λ ≫ d collisions mainly cut the long flights, which with the same λ and direction-randomising collisions gives 0.3 to 0.5 % for flights limited to 10 to 50 diameters and 0.8 % in an unbounded tube. The Chapman–Enskog gas diffusivity is larger than λv/3, which acts the other way. The effect is below about 1 %. The diffusion time L²/D is 2.0 µs, a fraction 2.3 × 10⁻⁵ of the pulse. The scale that matters for stored gas, U·L²/D, is 1 × 10⁻³ of the pulse, and after a constant-pressure pulse the purge adds only 2.4 × 10⁻⁴ to u_b, so gas storage is negligible here.

**Failure modes**

- *Desorption.* A loss term −k_dθ in the site balance acts for as long as the pulse and purge last. Coverage then depends on duration as well as on ∫n dt, and equation (1) no longer closes.
- *Diffusivity changing during the pulse.* The integral of D ∂n/∂y is then no longer D times the gradient of the exposure. This occurs if the precursor's own varying pressure controls the mean free path and that path is not long compared with d.
- *Complete coverage.* θ_b = 1 gives u_b = ∞: no finite exposure saturates every site in this model. For targets very near 1, supply 1 − θ_b directly to avoid rounding.
- *Short holes or large β.* The assumptions behind the diffusion picture and the floor condition are not met, and the collisionless balance above is the appropriate replacement. Near saturation the error in U stays moderate all the same. For θ_b = 0.95 and β = 0.01 the collisionless U differs from diffusion by −0.1 % at a = 0.5, +0.3 % at a = 2 and +3.4 % at a = 20, because u_b dominates U in a short hole. For β = 1 the differences are −6 %, +5 % and +3 %, with +7 % at a = 5 and +1.2 % at a = 50. The same replacement is needed for long holes with φ ≫ 1 and a low bottom coverage, where long flights rather than diffusion supply the floor.
- *Depletion outside the hole.* The computed exposure is required at the mouth. Consumption elsewhere on the wafer or in the reactor must be added separately, as must site blocking by reaction products.

The remaining digits are in the numerical output below.

Calculated quantities

```
hole diameter 100 nm, depth 5000 nm
aspect ratio 50, temperature 473 K
sticking 0.010, sites 4.0 per nm2
molecular mass 72.09 u
mean thermal speed 372.7 m/s
Knudsen diffusivity 0.1242 cm2/s
phi2 75.000, phi 8.6603 (no unit)
target coverage 0.95, u at floor 2.99573
starting slope u'(0) 0.35625 (no unit)
u at mouth 40.36529, slope at mouth 74.82019
mouth drop 0.99760, scaled exposure U 41.36289
bracket for U: 39.932 to 41.857
sites*sqrt(2 pi m k T) 2.1027e-06 Torr s
REQUIRED EXPOSURE 0.00870 Torr s = 1.1596 Pa s
flat-surface exposure, same coverage 6.299e-04 Torr s
ratio hole / flat surface 13.81
pulse at 0.10 Torr: 86.97 ms
coverage at height 0.00 L: 0.950000
coverage at height 0.25 L: 0.995220
coverage at height 0.50 L: 0.999996
coverage at height 0.75 L: 1.000000
coverage at height 1.00 L: 1.000000
exposure for bottom coverage 0.100: 0.00434 Torr s
exposure for bottom coverage 0.500: 0.00697 Torr s
exposure for bottom coverage 0.900: 0.00844 Torr s
exposure for bottom coverage 0.990: 0.00912 Torr s
exposure for bottom coverage 0.999: 0.00963 Torr s
depth from quadrature minus 1: -1.2e-10
error in U, 20 steps 8.9e-05, 80 steps 3.5e-07
error in U, 160 steps 2.2e-08, order 4.00
largest coverage error, timed runs 3.7e-07
short pulse (0.2 L2/D): bottom at pulse end 0.1252
short pulse: bottom after purge 0.95000
long pulse (20 L2/D): bottom at pulse end 0.94977
long pulse: bottom after purge 0.95000
dlnU/dlnu_b at bottom coverage 0.001: 0.7282
dlnU/dlnu_b at bottom coverage 0.500: 0.2009
dlnU/dlnu_b at bottom coverage 0.950: 0.1103
dlnU/dlnu_b at bottom coverage 0.990: 0.1169
downward slope-error gain, coverage 0.001: 2.38e+06
ballistic error ratio on halving ring width 3.929
ballistic U 42.3848, shift +2.47 %
ballistic shift of U-u_b, aspect 10: +7.29 %
ballistic shift of U-u_b, aspect 100: +1.57 %
collision diameter 0.6 nm (rough)
mean free path at 1 Torr 30625 nm
gas collisions: exposure +0.297 %
transit time L2/D 2.012 us
transit / pulse time 2.3e-05
exposure with sticking 0.005: 0.00929 Torr s
exposure with sticking 0.020: 0.00841 Torr s
after 100 cycles: diameter 80 nm, aspect 62.5
exposure then 0.01318 Torr s, +51.5 %
```
